# The attractive lattice gas in one dimension: steep isotherm, no transition

## Second half: islands, complex zeros and a row of water

The symbols carried over are these. A row of sites with coverage $\theta$ has attraction $w$ between occupied neighbours. The chemical potential $\mu$ is measured from the free energy of an isolated adsorbed molecule, and $\beta=1/kT$. Further, $z=e^{\beta\mu}$, $a=e^{-\beta w}$ and $x=\beta(\mu+w)$, with $x=0$ at half coverage. The transfer matrix $\mathcal T$ has diagonal elements $1$ and $e^x$ and off-diagonal elements $\sqrt z=\sqrt a\,e^{x/2}$. The results are

$$
\Xi_N=\lambda_+^N+\lambda_-^N,\qquad
\lambda_\pm=e^{x/2}\left[\cosh\frac x2\pm\sqrt{\sinh^2\frac x2+a}\right],
$$

$$
2\theta-1=\frac{\sinh(x/2)}{\sqrt{\sinh^2(x/2)+a}},\qquad
\left.\frac{d\theta}{d\mu}\right|_{1/2}=\frac{e^{\beta w/2}}{4kT}.
$$

The slope also equals $\beta$ times the variance of the total number of molecules, divided by the number of sites. That relation shows what the molecules are doing.

### The same slope from islands

At half coverage the matrix becomes

$$
\mathcal T=\begin{pmatrix}1&\sqrt a\\ \sqrt a&1\end{pmatrix}.
$$

A bond between equal sites has weight 1, and a bond between an empty and an occupied site has weight $\sqrt a=e^{-\beta w/2}$. Each end of an island therefore costs $w/2$. The eigenvectors are $(1,\pm1)/\sqrt2$ with eigenvalues $1\pm\sqrt a$. Their ratio is

$$
t=\frac{1-\sqrt a}{1+\sqrt a}=\tanh\frac{\beta w}4 .
$$

Let $\sigma=1-2n$, which is $+1$ on an empty site and $-1$ on an occupied one. As a matrix, $\operatorname{diag}(1,-1)$ turns each eigenvector into the other. On a ring, therefore,

$$
\langle\sigma_0\sigma_r\rangle
=\frac{\operatorname{Tr}(\sigma\mathcal T^r\sigma\mathcal T^{N-r})}{\operatorname{Tr}\mathcal T^N}
=\frac{t^r+t^{N-r}}{1+t^N}.
$$

Since $n-\tfrac12=-\sigma/2$, the correlation of occupations is one quarter of this. In the infinite row it is $t^r/4$, with correlation length $-1/\ln t$ sites. Summing over both directions gives

$$
\frac{d\theta}{d\mu}=\frac\beta4\left(1+2\sum_{r=1}^\infty t^r\right)
=\frac\beta4\,\frac{1+t}{1-t}=\frac{\beta}{4\sqrt a},
$$

because $1+t=2/(1+\sqrt a)$ and $1-t=2\sqrt a/(1+\sqrt a)$. This is the earlier slope.

For a finite ring the two geometric sums are $(1-t^N)/(1-t)$ and $t(1-t^N)/(1-t)$. The infinite-row slope is then multiplied by

$$
\frac{1-t^N}{1+t^N}.
$$

For very strong attraction $t\to1$ and this factor tends to $N(1-t)/2$. The slope becomes $\beta N/4$, the upper bound found for any row of $N$ sites.

The mean island size follows from counting right-hand ends. The probability that a site is occupied and the next one empty is

$$
\theta-\langle n_0n_1\rangle=\frac12-\left(\frac14+\frac t4\right)=\frac{1-t}4 .
$$

Dividing the coverage by the number of islands per site gives

$$
\text{mean island}=\frac{1/2}{(1-t)/4}=\frac2{1-t}=1+e^{w/(2kT)} .
$$

At $w=0$ it is two molecules, the mean run length of a fair coin. Attraction lengthens the islands but does not merge them into one. Adding an island to a long row costs the finite energy $w$, while the number of places for it grows with $N$. The entropy gained, of order $k\ln N$, wins in a long enough row at any positive temperature. In two dimensions the boundary of a growing domain also grows, and this argument no longer applies.

### Where the singularity has gone

Apart from constants, $\Xi_N$ is a polynomial of degree $N$ in $u=e^x$, with positive coefficients. Its logarithm can become singular at a real $\mu$ only if zeros approach the positive real $u$ axis as $N\to\infty$. The zeros can be found explicitly.

Set $x=i\varphi$. Then $\cosh(x/2)=\cos(\varphi/2)$ and $\sinh^2(x/2)=-\sin^2(\varphi/2)$. Where $\sin^2(\varphi/2)>a$, the square root is imaginary, and the brackets in $\lambda_\pm$ are complex conjugates with squared modulus

$$
\cos^2\frac\varphi2+\sin^2\frac\varphi2-a=1-a .
$$

They can be written $\sqrt{1-a}\,e^{\pm i\psi}$ with $\sqrt{1-a}\cos\psi=\cos(\varphi/2)$. The condition $\lambda_+^N+\lambda_-^N=0$ becomes $\cos N\psi=0$, so

$$
\cos\frac{\varphi_k}2=\sqrt{1-a}\,\cos\frac{(2k-1)\pi}{2N},\qquad k=1,\dots,N .
$$

For $w>0$ these are $N$ different angles between $0$ and $2\pi$, and hence all the zeros. They satisfy $\sin^2(\varphi_k/2)=a+(1-a)\sin^2\psi_k>a$, as assumed. All lie on the unit circle $u=e^{i\varphi}$, and none comes closer to the positive real axis than the angle

$$
\varphi_0=2\arcsin e^{-w/(2kT)} .
$$

As $N$ grows the zeros approach this edge but not the positive real axis. At $w=0$ the edge is at $\varphi_0=\pi$, which corresponds to the Langmuir zero $u=-1$. On cooling the gap closes as $2e^{-w/(2kT)}$, and it vanishes only in the limit $T\to0$.

### What mean-field theory changes

The mean-field approximation replaces $\langle n_in_{i+1}\rangle$ by $\theta^2$. At half coverage it thus drops the correlation $t/4$ that describes the islands. With one bond per site, the grand potential per site is

$$
\omega=-w\theta^2-\mu\theta+kT[\theta\ln\theta+(1-\theta)\ln(1-\theta)] .
$$

Setting $d\omega/d\theta=0$ gives

$$
\mu=kT\ln\frac{\theta}{1-\theta}-2w\theta,\qquad
\frac{d\mu}{d\theta}=\frac{kT}{\theta(1-\theta)}-2w .
$$

Half coverage is again at $\mu=-w$, but the slope there is $1/(4kT-2w)$. It diverges at $T_{\rm MF}=w/(2k)$, and below that temperature the theory predicts a jump which the exact solution does not have.

For weak attraction the two theories agree to first order in $\beta w$: both slopes are $(1+\beta w/2)/(4kT)$. At second order, mean-field theory adds $(\beta w/2)^2$ in the bracket where the exact result adds half as much. Mean-field theory is therefore usable for a row when $w\ll2kT$, and it fails in kind, not just in accuracy, when $w>2kT$.

### From chemical potential to pressure

For an ideal gas at fixed temperature, $d\mu=kT\,d\ln p$. The half-coverage slope on a logarithmic pressure scale is therefore $e^{\beta w/2}/4$.

The pressure itself requires a model of exchange with the gas. Let every molecule that strikes an empty site of area $A$ stick, whatever its neighbours. For molecular mass $M$ the arrival rate is $pA/\sqrt{2\pi MkT}$. Let a molecule with $m$ occupied neighbours leave at the rate $\nu e^{-(E_b+mw)/kT}$. In equilibrium the ratio of arrival to departure must equal the ratio of the weights with and without the molecule, $ze^{m\beta w}$. The factors containing $m$ cancel, leaving

$$
z=\frac{pA}{\nu\sqrt{2\pi MkT}}\,e^{E_b/kT}.
$$

Half coverage means $z=e^{-w/kT}$, so

$$
p_{1/2}=\frac{\nu\sqrt{2\pi MkT}}A\,e^{-(E_b+w)/kT},\qquad
x=\ln\frac p{p_{1/2}} .
$$

At this pressure, the arrival rate on an empty site equals the departure rate of a molecule with one neighbour.

To find the pressure for a given coverage, square $2\theta-1=\sinh(x/2)/\sqrt{\sinh^2(x/2)+a}$ and solve for $\sinh^2(x/2)$. With $1-(2\theta-1)^2=4\theta(1-\theta)$, and with the sign of $2\theta-1$ retained,

$$
\sinh\frac x2=e^{-w/(2kT)}\,\frac{2\theta-1}{2\sqrt{\theta(1-\theta)}} .
$$

For $\theta=0.9$ the fraction is $0.8/0.6=4/3$, and for $\theta=0.1$ it is $-4/3$. The pressures at these coverages have the ratio

$$
\frac{p_{90}}{p_{10}}=\exp\left[4\operatorname{arsinh}\left(\tfrac43e^{-w/(2kT)}\right)\right].
$$

### Water on titanium rows at 400 K

Water can serve as the oxidant in a deposition process. On rutile TiO$_2$(110) it can bind to titanium atoms arranged in rows. The model is given a site spacing of 0.296 nm, a row spacing of 0.65 nm, $E_b=0.80$ eV and $\nu=10^{13}$ s$^{-1}$. These are rough inputs. Rounding the site spacing to 0.30 nm would change the dipole energies below by 1 to 4 per cent and the number of sites on a terrace by one. The attraction $w=0.10$ eV is a model choice on the scale of a weakened hydrogen bond. It is not a measured value.

At 400 K, $kT=0.03447$ eV, so $w/kT=2.90$ and $e^{w/(2kT)}=4.27$. The half-coverage slope is

$$
\frac{d\theta}{d\mu}=\frac{4.27}{4\times0.03447\ \text{eV}}\approx30.9\ \text{eV}^{-1},
$$

against $7.25$ eV$^{-1}$ without attraction. Per unit of $\ln p$ it is $4.27/4=1.07$, against $0.25$. The correlation length is 2.1 sites, and the mean island has $1+4.27\approx5.3$ molecules, or 1.6 nm.

The half-coverage pressure is about $6\times10^{-5}$ Torr. Going from 10% to 90% coverage takes a pressure ratio of

$$
\exp[4\operatorname{arsinh}(1.333/4.27)]\approx3.4,
$$

whereas the Langmuir isotherm needs a ratio of 81. The isotherm is steep, but it is continuous.

Mean-field theory places its critical temperature at 580 K, above the working temperature. At 400 K its half-coverage slope is $-16.1$ eV$^{-1}$, the sign of an unstable state. For this row it would put a false jump and false hysteresis into the simulation. With $w$ held fixed, the exact slope falls from 66.9 eV$^{-1}$ at 300 K to 18.5 eV$^{-1}$ at 500 K. Even at 100 K, where it is about 9600 eV$^{-1}$ and the correlation length is about 166 sites, it remains finite. This low-temperature value only illustrates the equilibrium formula. With the binding energy and prefactor used here, a molecule with one neighbour would stay for more than a hundred years already at 200 K, so equilibrium with the gas would not be reached in practice.

### How far the neglected effects move the result

**Uncertain attraction.** A change $\delta w$ multiplies the slope by $e^{\delta w/(2kT)}$. For $\delta w=\pm0.02$ eV the factors are 1.34 and 0.75. This uncertainty in the slope is larger than the row-end correction and than each of the vacuum dipole corrections below, taken singly. It need not exceed the dipole correction once the polarisation of the substrate is included. The half-coverage pressure changes by the inverse square of the same factor. It is also proportional to $\nu$, and a change of 0.1 eV in $E_b$ moves it by a factor of 18, so its value is only a rough guide. The slope at half coverage does not depend on $E_b$ or $\nu$.

**Dipoles on other rows.** Suppose that each molecule has a normal dipole of 0.5 D, a rough value corresponding to a potential step of about 1 V for a full layer. The unscreened repulsion from all sites on the other rows, if filled, sums to $V=8.2$ meV. In a mean-field treatment between rows, each row sees the chemical potential $\mu-V\theta$. If $\chi$ is the slope of an isolated row, then $d\theta/d\mu=\chi(1-V\,d\theta/d\mu)$, or

$$
\frac{d\theta}{d\mu}=\frac{\chi}{1+V\chi} .
$$

Here $V\chi=0.0082\times30.9=0.25$, and the slope is multiplied by 0.80. A strip of eight coupled rows, with the whole repulsion placed on directly facing sites, gives 0.78. Dipole repulsion between second neighbours in the same row is 0.75 meV and lowers the slope by 2%. Including the third to seventh neighbours brings this reduction to about 4%. These sums are for dipoles in vacuum and are not upper bounds. Above a polarisable substrate the image of a normal dipole is parallel to it and adds to the repulsion between rows at the same potential step. For dipoles 0.1 to 0.2 nm above a dielectric with relative permittivity between 7 and 100, $V$ rises to between 11.5 and 15 meV and the mean-field slope factor falls to between 0.74 and 0.68. The in-plane part of the dipole is also left out. If it is about 1.8 D, the remainder of the 1.85 D moment of a free water molecule, its vacuum sum over the other rows is close to zero when all moments point along the rows and an attraction of about 100 meV when all point across them. The substrate image reduces this term. Its size and sign depend on orientations that the model does not describe.

**Rows of finite length.** A terrace 20 nm long holds 68 sites. If its ends are free, the two end sites each lack a neighbour. At $p_{1/2}$ the coverage is then 0.476 instead of 0.5, a deficit of about 1.6 molecules per row. The slope per unit of $\ln p$ is 1.02 instead of 1.07.

**Time.** In the desorption model, a molecule stays for 1.2 ms without neighbours, 22 ms with one and 0.40 s with two. For a ring of nine sites at $p_{1/2}$, the slowest relaxation time in this model is 0.11 s. Hopping along the row is left out and would shorten it. If an isolated molecule hops $10^4$ times per second in each direction, and each bond broken by a hop slows it by the factor $e^{-w/kT}$, the time for this ring is 0.08 s. In a long row, hopping fast enough to keep the molecules in equilibrium with one another gives a still shorter time for small changes. Let the coverage be displaced from one half to the value belonging to a small $x$, while the pressure stays at $p_{1/2}$. The displacement is $1.07x$. Departures exceed arrivals by the factor $e^x$, so the coverage returns at the rate $x/(2\times22\ \text{ms})$. The relaxation time is then $2\times1.07\times22\ \text{ms}\approx0.05$ s. A purge lasting a tenth of a second is too short for the coverage to follow the equilibrium isotherm. The coverage should then be followed with rates that keep track of each molecule's neighbours, for example in a kinetic Monte Carlo simulation. A rate equation for the mean coverage alone, with $m$ replaced by its mean-field average $2\theta$, brings the mean-field error back. At $p_{1/2}$ it has three steady coverages, 0.08, 0.50 and 0.92. Slow exchange may delay the response of the coverage, but such a delay is not evidence of a phase transition.

**Attraction between rows.** This is the effect that can overturn the conclusion. Let facing molecules on adjacent rows attract with energy $w'$. The known solution of the two-dimensional rectangular lattice, used here without derivation, places the transition at half coverage at

$$
\sinh\frac{w}{2kT}\,\sinh\frac{w'}{2kT}=1 .
$$

For the present $w$ and temperature this gives $w'=33$ meV. A numerical estimate from strips of six and eight rows, based on the value of $w'$ at which the ratio of strip width to correlation length is the same for both, also gives 33 meV. A net attraction of about one third of $w$ between rows would thus produce a real transition at 400 K in this model. If the vacuum dipole repulsion of 8.2 meV between rows is also present and is placed on directly facing sites, the attraction must be about 37 meV. Much weaker attraction leaves the isotherm continuous but already makes it steeper. In strips of six to nine rows, $w'=5$ meV multiplies the half-coverage slope by 1.4, and $w'=10$ meV multiplies it by 2.0.

### The model beside a deposition process

A temperature of 400 K lies in the range used for water-based deposition. If the partial pressure in a water pulse is far above $6\times10^{-5}$ Torr, the equilibrium coverage in this model is nearly full during the pulse. The steep part of the isotherm then matters during the purge only if the pressure falls slowly compared with the relaxation time, which is about 0.05 to 0.1 s here, depending on how fast the molecules hop. In a faster purge the desorption rates determine the coverage. The attraction of 0.10 eV, which controls how steep the isotherm is, is a model choice. On a real surface even its sign may depend on coverage and on the orientation of the molecules.

The model also leaves out dissociation into hydroxyl groups, defects and second-layer water, and their effect has not been calculated here. A growing film may be amorphous or covered with hydroxyl groups, in which case it need not have separate rows at all. Irreversible reaction of a metal precursor is not described by an equilibrium isotherm.

For the decision at the start, the conditions are therefore specific. If the molecules are reversibly held, the rows are long and nearly independent, and exchange with the gas is fast compared with the process step, the simulation should use the continuous isotherm. If the attraction between facing molecules on adjacent rows exceeds their repulsion by more than a few meV, the single-row slope is no longer accurate and a two-dimensional model is needed, even well below the value at which a transition appears. A net repulsion of similar size also shifts the slope: 4 meV per facing pair lowers it by about a fifth. The numerical output lists most of the values for this example.

## Computed results

```
temperature = 400 K, kT = 0.03447 eV
attraction w = 0.10 eV, w/kT = 2.9011
binding energy = 0.80 eV, prefactor = 1e+13 1/s
site spacing = 0.296 nm, row spacing = 0.65 nm
exp(w/2kT) = 4.2655
half-coverage slope dtheta/dmu = 30.94 1/eV
Langmuir slope (w=0) = 7.253 1/eV
dtheta/dln p = 1.0664, Langmuir = 0.25
t = tanh(w/4kT) = 0.6202
correlation length = 2.093 sites
mean island = 5.266 molecules, 1.56 nm
edge angle of complex zeros = 0.4733 rad
half-coverage pressure = 5.748e-05 Torr
pressure at 10% coverage = 3.106e-05 Torr
pressure at 90% coverage = 1.064e-04 Torr
p90/p10 = 3.424, Langmuir = 81.0
mean-field critical temperature = 580.2 K
mean-field slope at 400 K = -16.10 1/eV
T = 100 K: slope = 9604 1/eV, corr. length = 165.5 sites
T = 200 K: slope = 263.9 1/eV, corr. length = 9.088 sites
T = 300 K: slope = 66.9 1/eV, corr. length = 3.435 sites
T = 400 K: slope = 30.94 1/eV, corr. length = 2.093 sites
T = 500 K: slope = 18.52 1/eV, corr. length = 1.542 sites
T = 600 K: slope = 12.72 1/eV, corr. length = 1.249 sites
neglected effects:
normal dipole = 0.5 D, full-layer potential step = 0.979 V
summed dipole repulsion from other rows = 8.210 meV
slope factor, mean field between rows = 0.797
slope factor, 8-row strip, facing sites = 0.784
second-neighbour dipole repulsion = 0.752 meV
slope factor, second neighbours = 0.980
inter-row attraction for 2D transition = 32.94 meV
same from 6- and 8-row strips = 32.85 meV
row of 20 nm = 68 sites with free ends
its coverage at half-coverage pressure = 0.4760
its dtheta/dln p there = 1.0152
residence time with 0 neighbours = 1.201e-03 s
residence time with 1 neighbours = 2.185e-02 s
residence time with 2 neighbours = 3.976e-01 s
slope factor if w is 0.02 eV larger = 1.337
slope factor if w is 0.02 eV smaller = 0.748
```
